# Two competing switching routes in a ferroelectric: when their rates match

**The question**

A small region of a ferroelectric film is held in a field that favours reversal of its polarization. Two independent routes lead from the initial state to the same reversed state. Each is thermally activated, with forward rate

$$k_i=\nu_i\,e^{-E_i/k_BT},\qquad i=1,2 .$$

The barriers at the held field are $E_1=0.6$ eV and $E_2=0.7$ eV. The prefactors are $\nu_1=1$ THz and $\nu_2=100$ THz, counted as attempts per second ($1\ \text{THz}=10^{12}\ \text{s}^{-1}$), not as angular frequencies. Barriers and prefactors are taken as independent of temperature. Use $k_B=8.617\times10^{-5}$ eV/K, and write $\Delta E=E_2-E_1$ and $R=\nu_2/\nu_1$.

**(a) Find the temperature at which the two rates match. Show that there is no other, and say what happens if the two prefactors are exchanged.**

*Answer.* Dividing the rates and taking the logarithm gives

$$\frac{k_2}{k_1}=\frac{\nu_2}{\nu_1}\,e^{-(E_2-E_1)/k_BT}
\quad\Rightarrow\quad
\ln\frac{k_2}{k_1}=\ln R-\frac{\Delta E}{k_BT}.$$

Equal rates make the left side zero. Then $\Delta E/k_BT=\ln R$, so

$$T^*=\frac{\Delta E}{k_B\ln R}.$$

With $\ln 100=4.605$,

$$T^*=\frac{0.100\ \text{eV}}{(8.617\times10^{-5}\ \text{eV/K})(4.605)}=252\ \text{K},$$

or about $-21$ °C. The derivative

$$\frac{d}{dT}\ln\frac{k_2}{k_1}=\frac{\Delta E}{k_BT^2}$$

is positive at every finite temperature because $\Delta E>0$. The logarithm therefore rises steadily and passes through zero once. Below $T^*$ it is negative and route 1, with the lower barrier, is faster. Above $T^*$ route 2 is faster.

If the prefactors are exchanged, $\ln R$ becomes $-\ln 100$. Both terms of $\ln(k_2/k_1)$ are then negative, and route 1 is faster at every temperature. A crossing needs the higher barrier to come with the larger prefactor. The limits agree with this: as $R$ falls towards 1 at fixed $\Delta E$, $T^*$ grows without bound, and as $\Delta E$ shrinks to zero at fixed $R>1$, $T^*$ goes to zero.

**(b) What is the rate of each route at the matching temperature?**

*Answer.* From part (a), $1/k_BT^*=\ln R/\Delta E$. Inserting this into the rate of route 1 gives

$$k^*=\nu_1\exp\!\left(-\frac{E_1}{\Delta E}\ln R\right)=\nu_1R^{-E_1/\Delta E}.$$

Route 2 gives the same value, since

$$\nu_2R^{-E_2/\Delta E}=\nu_1R^{\,1-E_2/\Delta E}=\nu_1R^{-E_1/\Delta E}.$$

Here $E_1/\Delta E=6$, so

$$k^*=10^{12}\times100^{-6}\ \text{s}^{-1}=1\ \text{s}^{-1}.$$

The total forward rate is $2\ \text{s}^{-1}$. At a fixed prefactor ratio the matching temperature depends only on the barrier difference, but the common rate also depends on the barrier height. Raising both barriers equally would leave $T^*$ in place and make both routes slower.

**(c) Of the regions that reverse, what share does so by route 2 at 200, 300 and 358 K? Count first hops.**

*Answer.* Let $p(t)$ be the probability that no hop has yet occurred. It obeys $dp/dt=-(k_1+k_2)p$ with $p(0)=1$, so $p=e^{-(k_1+k_2)t}$. Hops by route 2 occur at the rate $k_2p$, and their total share is

$$s=\int_0^\infty k_2\,e^{-(k_1+k_2)t}\,dt=\frac{k_2}{k_1+k_2}.$$

At 300 K, $\Delta E/k_BT=0.100/(8.617\times10^{-5}\times300)=3.868$. Hence $k_2/k_1=e^{4.605-3.868}=2.09$ and $s=2.09/3.09=0.68$. The same steps give the other entries.

| $T$ (K) | $k_1$ (s⁻¹) | $k_2$ (s⁻¹) | $k_2/k_1$ | $s$ |
|---|---|---|---|---|
| 200 | 0.00076 | 0.00023 | 0.30 | 0.23 |
| 252 | 1.0 | 1.0 | 1.00 | 0.50 |
| 300 | 83 | 174 | 2.09 | 0.68 |
| 358 | 3600 | 14000 | 3.91 | 0.80 |

The change of route is gradual. Between 200 and 358 K each rate grows by more than six powers of ten, while their ratio changes by a factor of 13. Both routes therefore matter throughout this range, and a model that keeps the faster one alone loses a fifth to a half of the total rate at the tabulated temperatures.

**(d) An experimenter measures the total rate $k=k_1+k_2$ and reads a barrier from the slope of $\ln k$ against $1/k_BT$. What barrier is found?**

*Answer.* Let $\beta=1/k_BT$. Since $dk_i/d\beta=-E_ik_i$, the apparent barrier is

$$E_a=-\frac{d\ln k}{d\beta}=-\frac{1}{k}\frac{dk}{d\beta}=\frac{k_1E_1+k_2E_2}{k_1+k_2}=E_1+s\,\Delta E .$$

It is the average of the two barriers, weighted by the share of each route. At $T^*$ it is $0.65$ eV, at 200 K it is $0.623$ eV, and at 358 K it is $0.680$ eV. None of these is the barrier of a single route.

To find where the plot bends most, write $s=1/(1+k_1/k_2)$ with $k_1/k_2=e^{\beta\Delta E}/R$. Then

$$\frac{ds}{d\beta}=-\frac{\Delta E\,k_1/k_2}{(1+k_1/k_2)^2}=-\Delta E\,s(1-s),
\qquad
\frac{d^2\ln k}{d\beta^2}=-\frac{dE_a}{d\beta}=(\Delta E)^2s(1-s).$$

The product $s(1-s)$ is largest at $s=\tfrac12$, so the second derivative peaks at $T^*$. It is positive, and the plot curves upward. On cooling, $E_a$ tends to $E_1$. In the formal limit of high temperature $k_2/k_1$ tends to 100, and $E_a$ comes within $0.001$ eV of $E_2$.

**(e) Interpret the prefactor ratio as an entropy difference. How far does $T^*$ move if $E_2$ is 0.01 eV higher, or if $R$ is wrong by a factor of 2?**

*Answer.* Write both rates with one common prefactor $\nu_0$ and a free-energy barrier:

$$k_i=\nu_0\,e^{-(E_i-TS_i)/k_BT}=\nu_0\,e^{S_i/k_B}e^{-E_i/k_BT}.$$

Comparison with the given form shows $\nu_i=\nu_0e^{S_i/k_B}$, so

$$S_2-S_1=k_B\ln R=0.397\ \text{meV/K}.$$

At $T^*$ the product $T^*(S_2-S_1)=252\times0.397$ meV $=100$ meV offsets the barrier difference. Route 2 costs more energy, but its saddle offers more thermally accessible configurations.

Since $T^*$ is proportional to $\Delta E$, raising $E_2$ by $0.01$ eV at fixed $E_1$ and $R$ multiplies it by $1.1$ and gives $277$ K. Doubling $R$ at fixed barriers gives $252\times\ln100/\ln200=219$ K, and halving it gives $252\times\ln100/\ln50=297$ K. An error of 10 meV in the barrier difference thus moves the answer by 25 K. Quoting $T^*$ to a fraction of a kelvin describes the arithmetic of the stated inputs, not knowledge of a material.

**(f) The region has volume $V=0.13$ nm³ and, in either stable state, a polarization of fixed size $P=20$ µC/cm². The held field is $F=1$ MV/cm, and is now raised by another $1$ MV/cm. How do the barriers and $T^*$ change? How important are reverse hops at the original field?**

*Answer.* A polarization component $p$ along the field contributes the energy $-pVF$. The initial state has $p=-P$ and energy $+PVF$. If the polarization is zero at the saddle, the saddle does not shift. The barrier, which is saddle energy minus initial energy, therefore falls by $w=PV\,\delta F$ when the field rises by $\delta F$. In SI units,

$$w=(0.20\ \text{C/m}^2)(0.13\times10^{-27}\ \text{m}^3)(10^8\ \text{V/m})=2.6\times10^{-21}\ \text{J},$$

which is $16.2$ meV. If both saddles have zero polarization, both barriers fall by $w$. Then $\Delta E$ and $T^*$ are unchanged, while at 252 K, where $k_BT=21.7$ meV, each rate grows by $e^{16.2/21.7}=2.1$.

Suppose instead that the two end states are not mirror images, and that route 2 has a single saddle, at $p=-P/2$. (Mirror symmetry would add a partner saddle at $p=+P/2$, and the crossing would then shift differently.) The energy of the single saddle rises by $w/2$ with the field, so its barrier falls by $w-w/2=w/2$. The new difference is

$$(E_2-w/2)-(E_1-w)=\Delta E+w/2=0.108\ \text{eV},$$

and $T^*$ rises to $272$ K. The field moves the crossing to the extent that the two saddles differ in polarization.

For reverse hops, return to saddles with zero polarization, and take the two end states to be mirror images that differ in energy only through the field. The reversed state then lies $2PVF$ below the initial one, and the barrier back is $E_i+2PVF$ with the same prefactor. At the original field and 252 K,

$$\frac{k_i^{\text{reverse}}}{k_i}=e^{-2PVF/k_BT}=e^{-32.5/21.7}=0.22 .$$

This is not negligible: in the long run the region spends a fraction $1/(1+0.22)=0.82$ of its time in the reversed state. The ratio is the same for both routes, so reverse hops do not move $T^*$.

**(g) Assume now that the given numbers are potential-energy barriers and classical prefactors. Estimate how quantum effects move $T^*$: first tunnelling, with barrier frequencies of 5 THz (route 1) and 10 THz (route 2), then quantized vibrations at the saddle, with four modes at 10 THz on route 1 and at 3.16 THz on route 2. A parabolic barrier of frequency $f$ transmits a particle at energy $\varepsilon$ above its top with probability $1/(1+e^{-2\pi\varepsilon/\hbar\omega})$, where $\hbar\omega=hf$.**

*Answer.* *Tunnelling.* Let $u=\varepsilon/k_BT$ and $x=hf/k_BT$. The thermal flux arriving in $du$ is proportional to $e^{-u}$. Classically all of it passes for $u>0$ and none for $u<0$, which gives $\int_0^\infty e^{-u}du=1$. The quantum rate is therefore larger by the factor

$$\kappa=\int_{-\infty}^{\infty}\frac{e^{-u}\,du}{1+e^{-2\pi u/x}} .$$

Substitute $y=e^{-2\pi u/x}$ and $a=x/2\pi$. Then $e^{-u}=y^a$ and $du=-a\,dy/y$, and reversing the limits absorbs the minus sign:

$$\kappa=a\int_0^\infty\frac{y^{a-1}}{1+y}\,dy=\frac{\pi a}{\sin\pi a}=\frac{x/2}{\sin(x/2)} .$$

The standard integral used here converges for $0<a<1$, that is for $x<2\pi$. Close to $x=2\pi$ the formula is already unreliable, and beyond it the integral diverges, because the flux through the parabola's deep, unphysical flanks dominates. At 252 K the factors are $1.04$ for route 1 and $1.17$ for route 2. With a factor $q(T)$ multiplying $k_2/k_1$, the matching condition becomes

$$T=\frac{\Delta E}{k_B[\ln R+\ln q(T)]},$$

which must be solved self-consistently. With $q=\kappa_2/\kappa_1$ the solution near the classical value is $245$ K.

*Vibrations.* Classical transition-state theory gives a rate proportional to the partition function of the stable saddle modes divided by that of the initial well. The well is common to both routes and cancels in the ratio. A classical mode contributes $k_BT/hf=1/z$, with $z=hf/k_BT$, so, with all other stable saddle modes taken to be the same on both routes, the four softened modes give

$$\frac{\nu_2}{\nu_1}=\left(\frac{10}{3.16}\right)^4=100,$$

which accounts for the given ratio. A quantized mode contributes instead

$$\sum_{n=0}^\infty e^{-z(n+1/2)}=\frac{e^{-z/2}}{1-e^{-z}}=\frac{1}{2\sinh(z/2)} .$$

Dividing by the classical value $1/z$ gives the correction $g(z)=(z/2)/\sinh(z/2)$, which is below 1 and falls as $z$ grows. The stiff modes of route 1 are suppressed more than the soft modes of route 2, so $q=[g(z_2)/g(z_1)]^4$ exceeds 1. At 252 K it is $1.69$. Keeping that value fixed would give $252\times4.605/(4.605+\ln1.69)=226$ K. Since $q$ grows further on cooling, the self-consistent answer is lower, $219$ K. Both effects together give $210$ K.

For these assumed frequencies the quantized vibrations matter more than tunnelling, and together they lower $T^*$ by 42 K. This shift should not be added if the barriers and prefactors were fitted to measured rates near 252 K, because such a fit already contains the quantum effects at those temperatures.

**(h) What barrier would give a mean waiting time of ten years at 300 K with a 1 THz prefactor? Compare the model with a hafnia memory capacitor.**

*Answer.* Setting $1/k=t$ in $k=\nu e^{-E/k_BT}$ gives $e^{E/k_BT}=\nu t$, so

$$E=k_BT\ln(\nu t)=1.22\ \text{eV}$$

for $t$ equal to ten years, or $3.16\times10^8$ s. With a 100 THz prefactor the requirement rises by $k_BT\ln100=0.12$ eV. After one mean waiting time a fraction $1/e$ of independent regions has still not hopped, so reliable storage needs more than this. With a zero-polarization saddle, removing the held field raises $E_1$ only from $0.60$ to $0.62$ eV. The region described here can illustrate switching, but alone it cannot hold a stored bit.

The polarization and the field are rough values typical of ferroelectric hafnia films, and the volume is about one crystal cell. The polarization is a film average, which includes grains that are not polar or not aligned with the field. A fully aligned polar cell carries more, roughly 50 µC/cm². With that value the reverse-hop ratio in part (f) would fall from 0.22 to 0.02, and the field shift of $T^*$ found there would grow from 20 to 51 K. A real switching event may also involve many cells, so the field effects computed here are illustrations, not predictions for a film. The barriers and prefactors are round model values. A prefactor of 100 THz lies well above the lattice vibration frequencies of hafnia, which reach roughly 20 THz, so it has to be read as an effective value of the kind found in part (g). In this model $T^*$ lies below room temperature, and route 2 carries most of the switching at 300 K and at 358 K (85 °C, a hot operating condition). Real films break the assumption of one region with one pair of barriers: grains, defects and domain walls spread both the barriers and the local fields. By parts (e) and (f), a spread of 10 meV in $\Delta E$ moves $T^*$ by 25 K, and a local field higher by 1 MV/cm moves it by 20 K if the saddle polarizations differ as assumed there. A film would then show a band of crossing temperatures several tens of kelvin wide instead of a single one. The numerical output below lists the values used.

## Calculated quantities

```
Barriers, routes 1 and 2: 0.6, 0.7 eV
Prefactors, routes 1 and 2: 1, 100 THz
Boltzmann constant: 8.617333e-05 eV/K
Barrier difference: 0.100 eV
Log of prefactor ratio: 4.60517
Entropy difference: 0.3968 meV/K
Matching temperature, formula: 251.99 K
Matching temperature, numerical root: 251.99 K
Matching temperature: -21.2 deg C
Thermal energy at match: 21.715 meV
Each rate at match: 1.0000 1/s
At 200.00 K: k1 = 0.0007597 1/s, k2 = 0.0002295 1/s
  k2/k1 = 0.302, route-2 share = 0.232
  apparent barrier = 0.6232 eV
At 251.99 K: k1 = 1 1/s, k2 = 1 1/s
  k2/k1 = 1.000, route-2 share = 0.500
  apparent barrier = 0.6500 eV
At 300.00 K: k1 = 83.26 1/s, k2 = 174 1/s
  k2/k1 = 2.090, route-2 share = 0.676
  apparent barrier = 0.6676 eV
At 358.00 K: k1 = 3576 1/s, k2 = 1.399e+04 1/s
  k2/k1 = 3.911, route-2 share = 0.796
  apparent barrier = 0.6796 eV
Match if E2 is 0.01 eV higher: 277.2 K
Match if prefactor ratio doubles: 219.0 K
Match if prefactor ratio halves: 296.6 K
Rough polarization: 20 uC/cm2
Rough switching volume: 0.13 nm3
Held field, and field increase: 1.0 MV/cm
Barrier drop for the field increase: 16.2 meV
Rate gain at match for that drop: 2.11 times
Match if route 2 drops half as much: 272.4 K
Reverse/forward rate at held field: 0.224
Barrier frequencies: 5, 10 THz
Tunnelling factors at match: 1.039, 1.169
Match with tunnelling: 245.3 K
Saddle modes considered: 4
Stiff and soft modes: 10.0, 3.16 THz
Vibration factor on k2/k1 at match: 1.694
Match with quantum vibrations: 219.2 K
Match with both quantum effects: 209.9 K
Barrier for ten years at 300 K, 1 THz: 1.22 eV
```
